## Question

A chemically amplified resist, exposed at a wavelength of 193 nm, carries a latent acid pattern of parallel lines. During the post-exposure bake the acid diffuses and catalyses the deprotection of the polymer.

(a) Express the fraction of protected sites left after the bake through an effective acid concentration.

(b) Show that the effective acid is the initial acid convolved with a time-averaged Gaussian, and find this point spread function in closed form.

(c) Find its area, its variance and its behaviour at the centre.

(d) Find the factor by which a harmonic of period $p$ is damped, and compare it with the factor for pure diffusion.

(e) Evaluate the result for a diffusion length of 15 nm and a pitch of 90 nm.

## Premises and conventions

1. The pattern varies along $x$ alone, and the resist is treated as unbounded in $x$.
2. The bake runs from time $0$ to $t$ at constant temperature. A running time within the bake is written $\tau$.
3. The acid concentration $h(x,\tau)$ is relative to a fixed reference concentration and so has no unit. It obeys Fick's second law with constant diffusivity $D$. Acid is neither created nor lost during the bake, and the catalytic reaction does not consume it:
$$\frac{\partial h}{\partial \tau}=D\,\frac{\partial^2 h}{\partial x^2},\qquad h(x,0)=h_0(x).$$
The initial profile $h_0$ is continuous, bounded and non-negative.
4. The protected sites do not move. Their remaining fraction $m(x,\tau)$ obeys
$$\frac{\partial m}{\partial \tau}=-k\,h\,m,\qquad m(x,0)=1,$$
with a constant $k$ of unit 1/s.
5. The diffusion length is defined by $\sigma^2=2Dt$, so that $\sigma$ is the standard deviation reached at the end of the bake by acid released at one point.

## Solution

### (a) Effective acid

Since the sites do not move, $x$ is a fixed parameter in the rate equation. At each $x$ the equation is linear in $m$ and separable:
$$\frac{\partial \ln m}{\partial\tau}=-k\,h(x,\tau).$$
Integration from $0$ to $t$, with $\ln m(x,0)=0$, gives
$$\ln m(x,t)=-k\int_0^t h(x,\tau)\,d\tau .$$
Define the effective acid as the time average of the concentration at the point $x$:
$$h_{\rm eff}(x)=\frac1t\int_0^t h(x,\tau)\,d\tau .$$
Then
$$\boxed{m(x,t)=\exp\left[-k\,t\,h_{\rm eff}(x)\right]}$$
The deprotection thus depends on the whole history of the acid at $x$, through its time average.

### (b) Point spread function

**Gaussian spreading.** Let
$$G(x;v)=\frac{1}{\sqrt{2\pi v}}\,e^{-x^2/(2v)}$$
be the Gaussian of unit area and variance $v$. Differentiation gives
$$\frac{\partial G}{\partial v}=\left(\frac{x^2}{2v^2}-\frac1{2v}\right)G,\qquad \frac{\partial^2 G}{\partial x^2}=\left(\frac{x^2}{v^2}-\frac1v\right)G,$$
and hence $\partial G/\partial v=\tfrac12\,\partial^2G/\partial x^2$. Setting $v=2D\tau$ and using the chain rule,
$$\frac{\partial G}{\partial\tau}=2D\,\frac{\partial G}{\partial v}=D\,\frac{\partial^2G}{\partial x^2}.$$
So $G(x;2D\tau)$ solves Fick's second law. It keeps unit area and contracts to a point as $\tau\to0$. The bounded solution with initial profile $h_0$, which is unique, is therefore
$$h(x,\tau)=\int_{-\infty}^{\infty}h_0(x')\,G(x-x';2D\tau)\,dx'.$$

**Time average.** Insert this into the definition of $h_{\rm eff}$. The integrand is non-negative, so Tonelli's theorem permits the exchange of the two integrations:
$$h_{\rm eff}(x)=\int_{-\infty}^{\infty}h_0(x')\,P(x-x')\,dx',\qquad P(x)=\frac1t\int_0^tG(x;2D\tau)\,d\tau .$$
This is the stated convolution, and $P$ is the reaction-diffusion point spread function.

**Closed form.** Substitute $u=\sqrt{2D\tau}$. Then $d\tau=u\,du/D$, the upper limit becomes $\sigma$, and $1/(Dt)=2/\sigma^2$. The factor $u$ cancels the $1/u$ in the Gaussian:
$$P(x)=\frac{2}{\sigma^2\sqrt{2\pi}}\int_0^\sigma e^{-x^2/(2u^2)}\,du .$$
For $x\neq0$ integrate by parts, with $1$ as the factor to be integrated. The boundary term vanishes at $u\to0$, and
$$\int_0^\sigma e^{-x^2/(2u^2)}du=\sigma e^{-x^2/(2\sigma^2)}-x^2\int_0^\sigma\frac{e^{-x^2/(2u^2)}}{u^2}\,du .$$
In the last integral put $w=|x|/(\sqrt2\,u)$, so that $du/u^2=-(\sqrt2/|x|)\,dw$:
$$\int_0^\sigma\frac{e^{-x^2/(2u^2)}}{u^2}du=\frac{\sqrt2}{|x|}\int_{|x|/(\sqrt2\sigma)}^\infty e^{-w^2}dw=\frac{1}{|x|}\sqrt{\frac{\pi}{2}}\;\mathrm{erfc}\!\left(\frac{|x|}{\sqrt2\,\sigma}\right).$$
Collecting the terms,
$$\boxed{P(x)=\sqrt{\frac2\pi}\,\frac{1}{\sigma}\,e^{-x^2/(2\sigma^2)}-\frac{|x|}{\sigma^2}\,\mathrm{erfc}\!\left(\frac{|x|}{\sqrt2\,\sigma}\right)}$$
At $x=0$ the integral over $u$ equals $\sigma$, which gives the same value as this formula.

### (c) Area, variance and centre

Each Gaussian in the time average has unit area, so
$$\int_{-\infty}^{\infty}P(x)\,dx=\frac1t\int_0^t d\tau=1 .$$
A uniform acid concentration is therefore left unchanged by the convolution.

Each Gaussian has mean zero and variance $2D\tau$. The variance of $P$ is the time average of these variances:
$$\int_{-\infty}^{\infty}x^2P(x)\,dx=\frac1t\int_0^t2D\tau\,d\tau=Dt=\frac{\sigma^2}{2}.$$
This is half the variance of the acid distribution at the end of the bake.

At the centre,
$$P(0)=\sqrt{\frac2\pi}\,\frac1\sigma=2\,G(0;\sigma^2),$$
so the peak is twice as high as that of the final Gaussian. For $x>0$, differentiate the closed form. The derivative of the exponential cancels the term from the derivative of erfc, and
$$P'(x)=-\frac1{\sigma^2}\,\mathrm{erfc}\!\left(\frac{x}{\sqrt2\,\sigma}\right).$$
As $x\to0$ from above, the slope tends to $-1/\sigma^2$. Since $P$ is even, the slope from below tends to $+1/\sigma^2$, and $P$ has a cusp at the centre.

### (d) Damping of a harmonic

**Acid at one instant.** Consider the component $\cos(Kx)$ of $h_0$, with $K=2\pi/p$. Try $A(\tau)\cos(Kx)$ in Fick's second law. Two derivatives in $x$ give a factor $-K^2$, hence
$$\frac{dA}{d\tau}=-DK^2A,\qquad A(\tau)=e^{-DK^2\tau}\quad\text{for }A(0)=1 .$$
Define
$$s=DK^2t=\frac{4\pi^2Dt}{p^2}=\frac{2\pi^2\sigma^2}{p^2}.$$
With $q=\tau/t$ the amplitude is $e^{-sq}$. At the end of the bake, $q=1$, and the factor for pure diffusion is $e^{-s}$.

**Effective acid.** The amplitude in $h_{\rm eff}$ is the time average of $e^{-sq}$:
$$\boxed{M(s)=\int_0^1e^{-sq}\,dq=\frac{1-e^{-s}}{s}}$$

**Independent check.** Integrate Fick's second law over the bake:
$$h(x,t)-h_0(x)=Dt\,\frac{d^2h_{\rm eff}}{dx^2}=\frac{\sigma^2}{2}\,\frac{d^2h_{\rm eff}}{dx^2}.$$
For the cosine this reads $e^{-s}-1=-\tfrac12\sigma^2K^2M$. Since $\tfrac12\sigma^2K^2=s$, the same $M(s)$ follows.

**Comparison.** For $s>0$ and $0\le q<1$ one has $e^{-sq}>e^{-s}$. Averaging over $q$ gives
$$M(s)>e^{-s}.$$
The effective acid thus retains more modulation than the acid present at the end of the bake. Two limits show the difference:

- For small $s$, expansion of the exponential gives $M=1-s/2+\dots$, against $e^{-s}=1-s+\dots$. The initial loss of modulation is halved, in accord with the halved variance in (c).
- For large $s$, $sM=1-e^{-s}\to1$. Hence $M$ falls as $1/s$, whereas pure diffusion gives an exponential fall.

**Several harmonics.** The convolution is linear. If $h_0$ is a finite sum of harmonics with periods $p/n$, each is damped separately by $M(n^2s)$, because $s$ is proportional to the inverse square of the period. The factor applies to the harmonics of $h_{\rm eff}$, and through $\ln m=-k\,t\,h_{\rm eff}$ to those of $\ln m$. It does not apply directly to the harmonics of $m$, which is an exponential of $h_{\rm eff}$.

### (e) Numerical illustration

Take a model resist with the initial acid profile
$$h_0(x)=\bar h\left[1+C\cos(2\pi x/p)\right].$$
The assumed model parameters are a mean relative acid concentration $\bar h=$ 0.3, a modulation $C=$ 0.8, a bake time $t=$ 60 s and a rate constant $k=$ 0.1 1/s. The exposure wavelength does not enter the bake equations once $h_0$ is specified.

**Diffusion.** With $\sigma=$ 15 nm, the diffusivity that belongs to the assumed bake time is
$$D=\frac{\sigma^2}{2t},$$
which equals 1.88 nm²/s. The ratio $\sigma/p$ is 0.167, so that $s=2\pi^2(\sigma/p)^2=$ 0.548.

**Damping.** The two factors are

- reaction and diffusion: $M=(1-e^{-s})/s=$ 0.770;
- pure diffusion: $e^{-s}=$ 0.578.

These factors follow from $\sigma$ and $p$ alone and do not depend on the assumed parameters.

**Deprotection.** The mean is unchanged by the convolution, and the cosine is multiplied by $M$. Hence
$$m(x,t)=\exp\left\{-k\,t\,\bar h\left[1+C\,M\cos(2\pi x/p)\right]\right\},$$
with $k\,t\,\bar h=$ 1.80. The acid maximum lies at $x=0$ and the acid minimum at $x=p/2$, where the cosine equals $1$ and $-1$. The table also shows what results if the final acid $h(x,t)$ is wrongly put in place of $h_{\rm eff}$, that is, if $M$ is replaced by $e^{-s}$.

| Acid used in the exponent | Factor on the cosine | $m$ at acid maximum | $m$ at acid minimum | Difference |
|---|---|---|---|---|
| Time average $h_{\rm eff}$ (correct) | 0.770 | 0.0546 | 0.501 | 0.446 |
| Final acid $h(x,t)$ (wrong) | 0.578 | 0.0719 | 0.380 | 0.308 |

The wrong substitution understates the difference in deprotection between the two positions.

**Slope.** Midway between them, at $x=p/4$, the cosine vanishes and $m=e^{-k t\bar h}=$ 0.165. Differentiation of $m(x,t)$ there gives
$$\frac{dm}{dx}=\frac{2\pi}{p}\,k\,t\,\bar h\,C\,M\,e^{-k t\bar h},$$
which equals 0.0128 per nm. This slope is proportional to $M$. For the same $k\,t\,\bar h$ and $C$, diffusion therefore reduces it to 0.770 of its value at $\sigma=0$, where $M=1$.